# Why Jacobi iteration of induced dipoles fails on a stable triangle: test program

```python
"""Three identical point polarizabilities on an equilateral triangle.

Result under test: with a = alpha/R^3, Jacobi iteration of the induced dipoles
  m <- alpha*E + a*t*m
diverges for a generic field when a > 2/7, while the induction energy
  U = m.(1 - a*t)m/(2 alpha) - m.E
keeps a unique minimum up to a = 2/5.
Symbols: alpha polarizability volume, R side, E applied field at the atoms,
m the nine dipole components, t dipole coupling matrix for unit side.
Example: Mg atoms, alpha from finite-field frozen-core CCSD.
Lengths in angstrom, charges in e, energies in eV; atom_response works in and
returns atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.special import erf
from pyscf import gto, scf, cc

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
COULOMB = HARTREE * BOHR  # e^2/(4 pi eps0) in eV angstrom

angles = np.pi / 2 + 2 * np.pi * np.arange(3) / 3
radial = np.stack([np.cos(angles), np.sin(angles), 0 * angles], axis=1)
tangential = np.stack([-np.sin(angles), np.cos(angles), 0 * angles], axis=1)
corners = radial / np.sqrt(3)  # triangle of unit side


def coupling(points, smear=0.0):
    """Field matrix of dipoles; smear is the length s in erf(r/s)/r."""
    matrix = np.zeros((9, 9))
    for i in range(3):
        for j in range(3):
            if i == j:
                continue
            d = points[i] - points[j]
            r = np.linalg.norm(d)
            nn = np.outer(d, d) / r**2
            along, across = 2 / r**3, -1 / r**3
            if smear > 0:
                z = r / smear
                g = 2 / np.sqrt(np.pi) * np.exp(-z * z)
                f = erf(z) - z * g
                along, across = (2 * f - 2 * z**3 * g) / r**3, -f / r**3
            matrix[3*i:3*i+3, 3*j:3*j+3] = along * nn + across * (np.eye(3) - nn)
    return matrix


def second_derivatives(potential, d, h=1e-3):
    """Hessian of a potential by central differences."""
    out = np.zeros((3, 3))
    step = h * np.eye(3)
    for p in range(3):
        for q in range(3):
            out[p, q] = (potential(d + step[p] + step[q])
                         - potential(d + step[p] - step[q])
                         - potential(d - step[p] + step[q])
                         + potential(d - step[p] - step[q])) / (4 * h * h)
    return out


def jacobi(drive, a, t, steps, mix=1.0):
    """Iterates from zero dipoles; mix = 1 is plain Jacobi."""
    history = [np.zeros(9)]
    for _ in range(steps):
        old = history[-1]
        history.append((1 - mix) * old + mix * (drive + a * t @ old))
    return history


def gauss_seidel_radius(a, t):
    lower = np.kron(np.tril(np.ones((3, 3)), -1), np.ones((3, 3))) * t
    sweep = np.linalg.solve(np.eye(9) - a * lower, a * (t - lower))
    return max(abs(np.linalg.eigvals(sweep)))


# --- coupling matrix against derivatives of the Coulomb potentials ---
t = coupling(corners)
test_smear = 0.6
t_smeared = coupling(corners, test_smear)
for i, j in ((0, 1), (0, 2), (1, 2)):
    d = corners[i] - corners[j]
    block = np.s_[3*i:3*i+3, 3*j:3*j+3]
    point = second_derivatives(lambda x: 1 / np.linalg.norm(x), d)
    cloud = second_derivatives(
        lambda x: erf(np.linalg.norm(x) / test_smear) / np.linalg.norm(x), d)
    assert np.allclose(t[block], point, atol=1e-4)
    assert np.allclose(t_smeared[block], cloud, atol=1e-4)

# --- spectrum and the two deciding modes ---
spectrum = np.linalg.eigvalsh(t)
e_plus, e_minus = (1 + 3 * np.sqrt(5)) / 4, (1 - 3 * np.sqrt(5)) / 4
derived = np.sort([-3.5, 2.5, e_plus, e_plus, e_minus, e_minus, -2, 1, 1])
assert np.allclose(spectrum, derived, atol=1e-12)
breathing = radial.ravel() / np.sqrt(3)
vortex = tangential.ravel() / np.sqrt(3)
assert np.allclose(t @ breathing, -3.5 * breathing)
assert np.allclose(t @ vortex, 2.5 * vortex)

# --- thresholds seen in actual iterations and in the energy curvature ---
rng = np.random.default_rng(7)
generic = rng.normal(size=9)
below = jacobi(generic, 0.28, t, 600)
above = jacobi(generic, 0.29, t, 600)
assert np.linalg.norm(below[-1] - below[-2]) < 1e-2
assert np.linalg.norm(above[-1] - above[-2]) > 1
cycle = jacobi(generic, 2 / 7, t, 300)
assert np.linalg.norm(cycle[-1] - cycle[-3]) < 1e-9
assert np.linalg.norm(cycle[-1] - cycle[-2]) > 1e-3
assert np.linalg.eigvalsh(np.eye(9) - 0.399 * t)[0] > 0
assert np.linalg.eigvalsh(np.eye(9) - 0.401 * t)[0] < 0
for a_test in (0.1, 0.2, 0.3, 0.35, 0.399):
    assert gauss_seidel_radius(a_test, t) < 1
assert gauss_seidel_radius(0.401, t) > 1

# --- uniform field: no breathing part, may converge even to a saddle ---
uniform = np.tile([1.0, 0.3, 0.0], 3)
assert abs(uniform @ breathing) < 1e-14 and abs(uniform @ vortex) < 1e-14
saddle = np.linalg.solve(np.eye(9) - 0.42 * t, uniform)
reached = jacobi(uniform, 0.42, t, 50)[-1]
assert np.linalg.norm(reached - saddle) < 1e-3 * np.linalg.norm(saddle)
assert np.linalg.eigvalsh(np.eye(9) - 0.42 * t)[0] < 0


# --- Mg atom: energies and polarizability in a finite field ---
def even_tempered(shells):
    return [[l, [first * ratio**k, 1.0]]
            for l, first, ratio, count in shells for k in range(count)]


def atom_response(shells, field_au=0.002):
    mol = gto.M(atom="Mg 0 0 0", basis={"Mg": even_tempered(shells)}, verbose=0)
    core = scf.hf.get_hcore(mol)
    z = mol.intor("int1e_r")[2]
    density, hf, ccsd, dipole = None, [], [], []
    for strength in (0.0, field_au, 2 * field_au):
        mf = scf.RHF(mol)
        mf.chkfile = None
        mf.conv_tol = 1e-11
        mf.get_hcore = lambda *args, s=strength: core + s * z
        mf.kernel(dm0=density)
        density = mf.make_rdm1()
        pair = cc.CCSD(mf, frozen=5)
        pair.conv_tol, pair.conv_tol_normt, pair.max_cycle = 1e-10, 1e-7, 100
        pair.kernel()
        assert mf.converged and pair.converged
        hf.append(mf.e_tot)
        ccsd.append(mf.e_tot + pair.e_corr)
        dipole.append(-np.einsum("ij,ji", density, z))

    def from_energy(e):
        one = 2 * (e[0] - e[1]) / field_au**2
        two = 2 * (e[0] - e[2]) / (2 * field_au)**2
        return (4 * one - two) / 3, 4 * (two - one) / field_au**2

    induced = (4 * dipole[1] / field_au - dipole[2] / (2 * field_au)) / 3
    alpha_hf = from_energy(hf)[0]
    assert abs(induced / alpha_hf - 1) < 2e-3
    return alpha_hf, *from_energy(ccsd), mol.nao


small = atom_response([(0, 0.012, 3.0, 15), (1, 0.012, 3.0, 9), (2, 0.02, 3.0, 4)])
large = atom_response([(0, 0.008, 2.5, 18), (1, 0.008, 2.5, 12),
                       (2, 0.012, 2.5, 5), (3, 0.05, 3.0, 2)])
alpha_hf_au, alpha_au, gamma_au, n_large = large
assert abs(small[1] / alpha_au - 1) < 0.03
alpha = alpha_au * BOHR**3

# --- Mg triangle driven by a unit charge off the symmetry axis ---
side = 3.15
a = alpha / side**3
assert 2 / 7 < a < 2 / 5
source = np.array([8.0, 3.0, 6.0])
offset = corners * side - source
field = (offset / np.linalg.norm(offset, axis=1)[:, None]**3).ravel()
drive = alpha * field
stiffness = np.eye(9) - a * t
exact = np.linalg.solve(stiffness, drive)


def energy(m):
    return COULOMB * (m @ stiffness @ m / (2 * alpha) - m @ field)


u_min = energy(exact)
assert np.isclose(u_min, -0.5 * COULOMB * exact @ field, rtol=1e-10)
for _ in range(20):
    assert energy(exact + 0.01 * rng.normal(size=9)) > u_min

plain = jacobi(drive, a, t, 200)
growth = (np.linalg.norm(plain[-1] - plain[-2])
          / np.linalg.norm(plain[-2] - plain[-3]))
assert np.isclose(growth, 3.5 * a, rtol=1e-6)
terms = [-(plain[k + 1] - plain[k]) @ field for k in (198, 199)]
assert np.isclose(terms[1] / terms[0], -3.5 * a, rtol=1e-6)


def steps_needed(history, tol=1e-8):
    errors = [np.linalg.norm(m - exact) / np.linalg.norm(exact) for m in history]
    return next(k for k, err in enumerate(errors) if err < tol)


best_mix = 2 / (2 + a)
mixed_factor = 6 * a / (2 + a)


def mixed_radius(w):
    return max(abs(np.linalg.eigvals(np.eye(9) - w * stiffness)))


assert np.isclose(mixed_radius(best_mix), mixed_factor)
scan = np.linspace(0.05, 1.2, 231)
assert min(mixed_radius(w) for w in scan) >= mixed_factor - 1e-12
mix_limit = 2 / (1 + 3.5 * a)
assert mixed_radius(0.999 * mix_limit) < 1 < mixed_radius(1.001 * mix_limit)
mixed_steps = steps_needed(jacobi(drive, a, t, 1500, best_mix))

sequential = [np.zeros(9)]
for sweep_number in range(1000):
    m = sequential[-1].copy()
    for i in range(3):
        part = slice(3 * i, 3 * i + 3)
        before, old = energy(m), m[part].copy()
        m[part] = drive[part] + a * t[part] @ m
        drop = COULOMB * np.sum((m[part] - old)**2) / (2 * alpha)
        assert np.isclose(before - energy(m), drop, rtol=1e-6, atol=1e-12)
    sequential.append(m)
sweeps = steps_needed(sequential)

# --- uniform field at the example's coupling: late round-off divergence ---
uniform_exact = np.linalg.solve(stiffness, uniform)
uniform_run = jacobi(uniform, a, t, 500)
uniform_error = {k: np.linalg.norm(uniform_run[k] - uniform_exact)
                 / np.linalg.norm(uniform_exact) for k in (60, 500)}
assert uniform_error[60] < 1e-8 and uniform_error[500] > 1

# --- neglected effects: charge overlap and nonlinear response ---
# The smearing length makes two coincident clouds repel with energy m.m/alpha.
smear = (4 * alpha / (3 * np.sqrt(np.pi)))**(1 / 3)
contact = second_derivatives(
    lambda x: erf(np.linalg.norm(x) / smear) / np.linalg.norm(x),
    np.array([1e-2, 0.0, 0.0]))
assert np.allclose(contact, -np.eye(3) / alpha, atol=1e-3 / alpha)
t_cloud = coupling(corners, smear / side)
cloud_breathing = a * breathing @ t_cloud @ breathing
cloud_vortex = a * vortex @ t_cloud @ vortex
cloud_radius = a * max(abs(np.linalg.eigvalsh(t_cloud)))
cloud_min = 1 - a * np.linalg.eigvalsh(t_cloud)[-1]
local_field = max(np.linalg.norm(exact.reshape(3, 3), axis=1)) / alpha
nonlinear = gamma_au * (local_field * BOHR**2)**2 / (6 * alpha_au)

print("Eigenvalues of t:", " ".join(f"{x:.4f}" for x in spectrum))
print(f"Jacobi limit of alpha/R^3: {-1 / spectrum[0]:.5f}")
print(f"Stability limit of alpha/R^3: {1 / spectrum[-1]:.5f}")
print(f"Uniform in-plane field, Jacobi limit: {1 / e_plus:.4f}")
print(f"Basis functions, small and large: {small[3]} {n_large}")
print(f"Mg alpha, Hartree-Fock, large basis: {alpha_hf_au * BOHR**3:.3f} A^3")
print(f"Mg alpha, CCSD, small basis: {small[1] * BOHR**3:.3f} A^3")
print(f"Mg alpha, CCSD, large basis: {alpha:.3f} A^3 = {alpha_au:.2f} a.u.")
print(f"Basis shift of CCSD alpha: {100 * (alpha_au / small[1] - 1):.2f} %")
print(f"Jacobi fails below R = {(3.5 * alpha)**(1 / 3):.3f} A")
print(f"Energy unstable below R = {(2.5 * alpha)**(1 / 3):.3f} A")
print(f"Chosen side R: {side:.2f} A")
print(f"alpha/R^3: {a:.4f}")
print(f"Jacobi growth factor, measured: {growth:.4f}")
print(f"Smallest stiffness 1 - 5a/2: {np.linalg.eigvalsh(stiffness)[0]:.4f}")
print("Charge +1 e at (A):", source)
for i, (f, m) in enumerate(zip(field.reshape(3, 3), exact.reshape(3, 3))):
    print(f"Atom {i + 1} position (A):", np.round(corners[i] * side, 3))
    print(f"Atom {i + 1} field (V/A):", np.round(COULOMB * f, 4))
    print(f"Atom {i + 1} dipole (e A):", np.round(m, 4))
print(f"Breathing part of field: {COULOMB * field @ breathing:.5f} V/A")
print(f"Induction energy, direct solution: {u_min:.5f} eV")
print("Jacobi step; -m.E/2 (eV); U(m) - U_min (eV)")
for k in (1, 2, 5, 10, 20, 40, 60):
    series = -0.5 * COULOMB * plain[k] @ field
    print(f"  {k:3d}  {series:.5f}  {energy(plain[k]) - u_min:.4e}")
print(f"Upper limit of mixing w: {mix_limit:.4f}")
print(f"Best mixing w: {best_mix:.4f}, error factor {mixed_factor:.4f}")
print(f"Mixed Jacobi steps to 1e-8 relative error: {mixed_steps}")
print(f"Gauss-Seidel error factor: {gauss_seidel_radius(a, t):.4f}")
print(f"Gauss-Seidel sweeps to 1e-8 relative error: {sweeps}")
for k, err in uniform_error.items():
    print(f"Uniform field, Jacobi relative error at step {k}: {err:.1e}")
print(f"Gaussian smearing length: {smear:.3f} A")
print(f"Breathing a*lambda, point and smeared: {-3.5 * a:.3f} {cloud_breathing:.3f}")
print(f"Vortex a*lambda, point and smeared: {2.5 * a:.3f} {cloud_vortex:.3f}")
print(f"Smeared model, Jacobi factor: {cloud_radius:.3f}")
print(f"Smeared model, smallest stiffness: {cloud_min:.3f}")
print(f"Largest local field: {COULOMB * local_field:.3f} V/A")
print(f"Mg hyperpolarizability gamma: {gamma_au:.2e} a.u.")
print(f"Direct nonlinear term in largest dipole, local field held fixed: {100 * nonlinear:.2f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
Eigenvalues of t: -3.5000 -2.0000 -1.4271 -1.4271 1.0000 1.0000 1.9271 1.9271 2.5000
Jacobi limit of alpha/R^3: 0.28571
Stability limit of alpha/R^3: 0.40000
Uniform in-plane field, Jacobi limit: 0.5189
Basis functions, small and large: 62 93
Mg alpha, Hartree-Fock, large basis: 12.064 A^3
Mg alpha, CCSD, small basis: 11.075 A^3
Mg alpha, CCSD, large basis: 11.086 A^3 = 74.81 a.u.
Basis shift of CCSD alpha: 0.10 %
Jacobi fails below R = 3.385 A
Energy unstable below R = 3.026 A
Chosen side R: 3.15 A
alpha/R^3: 0.3547
Jacobi growth factor, measured: 1.2414
Smallest stiffness 1 - 5a/2: 0.1133
Charge +1 e at (A): [8. 3. 6.]
Atom 1 position (A): [0.    1.819 0.   ]
Atom 1 field (V/A): [-0.1128 -0.0167 -0.0846]
Atom 1 dipole (e A): [-0.0933 -0.0699 -0.0435]
Atom 2 position (A): [-1.575 -0.909  0.   ]
Atom 2 field (V/A): [-0.0807 -0.0329 -0.0505]
Atom 2 dipole (e A): [-0.2296 -0.0987 -0.0028]
Atom 3 position (A): [ 1.575 -0.909  0.   ]
Atom 3 field (V/A): [-0.1039 -0.0632 -0.097 ]
Atom 3 dipole (e A): [-0.2024 -0.0016 -0.0583]
Breathing part of field: 0.00652 V/A
Induction energy, direct solution: -0.03203 eV
Jacobi step; -m.E/2 (eV); U(m) - U_min (eV)
    1  -0.02098  1.4010e-02
    2  -0.01802  6.3838e-03
    5  -0.02945  7.2281e-04
   10  -0.03131  5.7048e-04
   20  -0.03146  4.1665e-02
   40  0.00963  2.3775e+02
   60  3.11528  1.3566e+06
Upper limit of mixing w: 0.8923
Best mixing w: 0.8494, error factor 0.9038
Mixed Jacobi steps to 1e-8 relative error: 155
Gauss-Seidel error factor: 0.7874
Gauss-Seidel sweeps to 1e-8 relative error: 72
Uniform field, Jacobi relative error at step 60: 1.2e-10
Uniform field, Jacobi relative error at step 500: 1.6e+30
Gaussian smearing length: 2.028 A
Breathing a*lambda, point and smeared: -1.241 -0.609
Vortex a*lambda, point and smeared: 0.887 0.588
Smeared model, Jacobi factor: 0.609
Smeared model, smallest stiffness: 0.412
Largest local field: 0.325 V/A
Mg hyperpolarizability gamma: 1.18e+05 a.u.
Direct nonlinear term in largest dipole, local field held fixed: 1.04 %
ALL CHECKS PASSED
```
